# Correlation length and scattering from a Gaussian rough interface: a numerical check

```python
# Result under test: for a rough interface with height autocorrelation
#   C(r) = rms^2 exp(-r^2/Lam^2),
# the spectrum S(q) = pi rms^2 Lam^2 exp(-q^2 Lam^2/4) at fixed rms and q
# is largest at Lam = 2/q, with height 4 pi rms^2/(e q^2).
# Symbols: Lam correlation length (nm), q momentum transfer (1/nm),
# k electron wavevector (1/nm), slope = dE1/dL (eV/nm), the change of the
# subband energy with channel thickness L. Energies in eV, lengths in nm.
# Also tested: rates of an electron of fixed k, which sum over all angles.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ive, j0

# ---------- inputs: rough typical values for a thin In2O3 channel ----------
density_cm2 = 1.0e13
mass_ratio = 0.2
thickness = 3.0
rms = 0.3
permittivity = 9.0
barrier = 2.5
temperature = 300.0

density = density_cm2 * 1e-14                       # 1/nm^2
mass = mass_ratio * const.m_e
kin = const.hbar**2 / (2 * mass) / const.e * 1e18   # hbar^2/(2m), eV nm^2
k_fermi = np.sqrt(2 * np.pi * density)              # one valley, two spins
e_fermi = kin * k_fermi**2
q_right = np.sqrt(2) * k_fermi                      # right-angle scattering
lam_best = 2 / q_right
e_one = kin * (np.pi / thickness)**2
slope = -2 * e_one / thickness


def spectrum(q, lam):
    return np.pi * rms**2 * lam**2 * np.exp(-(q * lam)**2 / 4)


def hankel(corr, q, cutoff):
    """Two-dimensional Fourier transform of an isotropic correlation."""
    return quad(lambda r: 2 * np.pi * r * corr(r) * j0(q * r), 0, cutoff,
                limit=500, epsabs=1e-11, epsrel=1e-10)[0]


def gauss_direct(q, lam):
    return hankel(lambda r: rms**2 * np.exp(-(r / lam)**2), q, 9 * lam)


def gauss_half_direct(q, lam):
    return hankel(lambda r: rms**2 * np.exp(-r**2 / (2 * lam**2)), q, 13 * lam)


def expo_direct(q, lam):
    return hankel(lambda r: rms**2 * np.exp(-r / lam), q, 40 * lam)


def argmax(func, low, high):
    res = minimize_scalar(lambda s: -func(s), bounds=(low, high),
                          method="bounded", options={"xatol": 1e-7})
    return res.x


# ---------- spectrum, its norm and its maximum ----------
for q in (0.4, q_right, 2.0):
    for scale in (0.3, 1.0, 1.8):
        lam = scale * 2 / q
        assert abs(gauss_direct(q, lam) / spectrum(q, lam) - 1) < 1e-6
    found = argmax(lambda s: gauss_direct(q, s), 0.3 / q, 6 / q)
    assert abs(found * q / 2 - 1) < 1e-3
    height = 4 * np.pi * rms**2 / (np.e * q**2)
    assert abs(gauss_direct(q, found) / height - 1) < 1e-6
    ladder = np.array([gauss_direct(q, s * 2 / q)
                       for s in (0.2, 0.5, 0.8, 1.0, 1.2, 1.6, 2.0)])
    assert np.all(np.diff(ladder[:4]) > 0) and np.all(np.diff(ladder[3:]) < 0)
for lam in (0.7, 4.0):
    norm = quad(lambda q: q * spectrum(q, lam) / (2 * np.pi), 0, 20 / lam)[0]
    assert abs(norm / rms**2 - 1) < 1e-8
lam_found = argmax(lambda s: gauss_direct(q_right, s), 0.3, 6.0)
lam_half = argmax(lambda s: gauss_half_direct(q_right, s), 0.3, 5.0)
lam_expo = argmax(lambda s: expo_direct(q_right, s), 0.3, 5.0)
assert abs(lam_half * q_right / np.sqrt(2) - 1) < 1e-3
assert abs(lam_expo * q_right / np.sqrt(2) - 1) < 1e-3

# ---------- random surfaces made by smoothing white noise ----------
rng = np.random.default_rng(7)
points, step, samples = 128, 0.4, 300
coord = step * np.minimum(np.arange(points), points - np.arange(points))
radius2 = coord[:, None]**2 + coord[None, :]**2
freq = 2 * np.pi * np.fft.fftfreq(points, step)
q_grid = np.hypot(freq[:, None], freq[None, :])
shell = np.abs(q_grid - q_right) < 0.06
surface_power = []
for lam in (1.0, lam_best, 2 * lam_best):
    kernel_ft = np.fft.fft2(np.exp(-2 * radius2 / lam**2))
    variance, power = 0.0, 0.0
    for _ in range(samples):
        noise = rng.standard_normal((points, points))
        height_ft = np.fft.fft2(noise) * kernel_ft
        heights = np.fft.ifft2(height_ft).real
        variance += np.mean(heights**2) / samples
        power += np.mean(np.abs(height_ft[shell])**2) / samples
    measured = power * step**4 / (points * step)**2 * rms**2 / variance
    expected = np.mean(spectrum(q_grid[shell], lam))
    # 5 percent covers the sampling noise of a finite set of surfaces
    assert abs(measured / expected - 1) < 0.05
    surface_power.append(measured)
assert surface_power[1] > surface_power[0]
assert surface_power[1] > surface_power[2]


# ---------- channel energy and its change with thickness ----------
# The well is taken as flat: band bending by a gate field is left out.
def grid_ground(potential, spacing):
    diag = 2 * kin / spacing**2 + potential
    off = np.full(len(potential) - 1, -kin / spacing**2)
    return eigh_tridiagonal(diag, off, select="i", select_range=(0, 0),
                            eigvals_only=True)[0]


def hard_wall(width, count=600):
    return grid_ground(np.zeros(count), width / (count + 1))


def finite_wall(width):
    z_max = width / 2 * np.sqrt(barrier / kin)
    z = brentq(lambda s: s * np.sin(s) - np.sqrt(z_max**2 - s**2) * np.cos(s),
               1e-6, min(np.pi / 2, z_max))
    return kin * (2 * z / width)**2


slope_grid = (hard_wall(thickness + 0.01) - hard_wall(thickness - 0.01)) / 0.02
assert abs(slope_grid / slope - 1) < 1e-3
cell = 0.002
places = (np.arange(3500) + 0.5) * cell - 3.5
soft = grid_ground(np.where(np.abs(places) < thickness / 2, 0.0, barrier), cell)
assert abs(soft / finite_wall(thickness) - 1) < 5e-3
slope_soft = (finite_wall(thickness + 0.001)
              - finite_wall(thickness - 0.001)) / 0.002
rate_factor_soft = (slope_soft / slope)**2
shift_thick = hard_wall(thickness + rms) - hard_wall(thickness)
shift_thin = hard_wall(thickness - rms) - hard_wall(thickness)


# ---------- rates at fixed k, expressed as hbar times rate in eV ----------
# First order in the roughness height; at Lam = 0.5 and 5 nm higher orders are
# not small, so the rates and mobilities there are only rough.
def relax_closed(k, lam):
    x = (k * lam)**2 / 2
    return (slope**2 * np.pi * rms**2 * lam**2 / (2 * kin)
            * (ive(0, x) - ive(1, x)))


def total_closed(k, lam):
    x = (k * lam)**2 / 2
    return slope**2 * np.pi * rms**2 * lam**2 / (2 * kin) * ive(0, x)


n_angle = 20000
theta = (np.arange(n_angle) + 0.5) * np.pi / n_angle


def angular_rate(k, lam, relaxing, q_screen=0.0):
    q = 2 * k * np.sin(theta / 2)
    weight = (1 - np.cos(theta)) if relaxing else 1.0
    integrand = spectrum(q, lam) * weight * (q / (q + q_screen))**2
    return slope**2 / (2 * kin) * np.mean(integrand)


for lam in (0.5, lam_best, 6.0):
    assert abs(angular_rate(k_fermi, lam, True)
               / relax_closed(k_fermi, lam) - 1) < 1e-6
    assert abs(angular_rate(k_fermi, lam, False)
               / total_closed(k_fermi, lam) - 1) < 1e-6

# explicit golden-rule sum over the plane waves of a 1000 nm square box
dk = 2 * np.pi / 1000
axis = dk * np.arange(-210, 211)
kx, ky = np.meshgrid(axis, axis, indexing="ij")
k_out = np.hypot(kx, ky)
cosine = kx / np.maximum(k_out, 1e-12)
width_ev = 0.004
delta = (np.exp(-((kin * k_out**2 - e_fermi) / width_ev)**2 / 2)
         / (width_ev * np.sqrt(2 * np.pi)))
transfer = np.hypot(kx - k_fermi, ky)
for lam in (1.0, lam_best, 4.0):
    box_sum = 2 * np.pi * (dk / (2 * np.pi))**2 * np.sum(
        slope**2 * spectrum(transfer, lam) * (1 - cosine) * delta)
    # 1 percent covers the finite energy width of the delta function
    assert abs(box_sum / relax_closed(k_fermi, lam) - 1) < 0.01


# w = x(1 - I1/I0) decides the sign of both slopes
def w_func(x):
    return x * (1 - ive(1, x) / ive(0, x))


x_test = np.geomspace(0.01, 500, 400)
ratio = ive(1, x_test) / ive(0, x_test)
small = 1e-4 * x_test
w_slope = (w_func(x_test + small) - w_func(x_test - small)) / (2 * small)
assert np.max(np.abs(w_slope - (1 - w_func(x_test) * (1 + ratio)))) < 1e-5
assert np.max(w_func(x_test)) < 1
x_best = brentq(lambda x: w_func(x) - 0.5, 0.3, 1.5)
lam_relax = np.sqrt(2 * x_best) / k_fermi
lam_numeric = argmax(lambda s: angular_rate(k_fermi, s, True), 0.3, 8.0)
assert abs(lam_numeric / lam_relax - 1) < 1e-3
lengths = np.geomspace(0.2, 40, 60)
totals = np.array([angular_rate(k_fermi, s, False) for s in lengths])
relaxes = np.array([angular_rate(k_fermi, s, True) for s in lengths])
assert np.all(np.diff(totals) > 0)
assert np.all(np.diff(relaxes[lengths < lam_relax]) > 0)
assert np.all(np.diff(relaxes[lengths > lam_relax]) < 0)

# ---------- screening, electrons as a sheet of zero thickness ----------
# Their spread across the channel would weaken the screening.
states = 1 / (2 * np.pi * kin)                       # 1/(eV nm^2)
q_screen = const.e / const.epsilon_0 * 1e9 * states / (2 * permittivity)
lam_screen = argmax(lambda s: angular_rate(k_fermi, s, True, q_screen), 0.2, 8)
lam_screen_total = argmax(
    lambda s: angular_rate(k_fermi, s, False, q_screen), 0.2, 20)
screened_peak = angular_rate(k_fermi, lam_screen_total, False, q_screen)
assert screened_peak > angular_rate(k_fermi, 0.3, False, q_screen)
assert screened_peak > angular_rate(k_fermi, 20.0, False, q_screen)
screen_factor = (angular_rate(k_fermi, lam_best, True, q_screen)
                 / relax_closed(k_fermi, lam_best))


# ---------- mobility at zero and at finite temperature ----------
def mobility_cold(lam):
    return const.hbar / (relax_closed(k_fermi, lam) * mass) * 1e4


def mobility_warm(lam, kelvin):
    kt = const.k * kelvin / const.e
    chem = e_fermi + kt * np.log1p(-np.exp(-e_fermi / kt))
    u = np.linspace(max(-chem / kt, -35.0), 35.0, 6001)
    energy = np.maximum(chem + kt * u, 0.0)
    window = 1 / (4 * np.cosh(u / 2)**2)             # -df/du
    filled = trapezoid(energy * window, u)
    assert abs(filled / e_fermi - 1) < 1e-4          # density is conserved
    inverse = 1 / relax_closed(np.sqrt(energy / kin), lam)
    mean = trapezoid(inverse * energy * window, u) / filled
    return const.hbar * mean / mass * 1e4


assert abs(mobility_warm(lam_best, 5.0) / mobility_cold(lam_best) - 1) < 0.01
lam_warm = argmax(lambda s: -mobility_warm(s, temperature), 0.3, 8.0)

# ---------- printed numbers ----------
print(f"sheet density: {density_cm2:.1e} cm^-2")
print(f"effective mass: {mass_ratio:.2f} m0")
print(f"channel thickness: {thickness:.1f} nm")
print(f"rms roughness: {rms:.2f} nm")
print(f"relative permittivity: {permittivity:.1f}")
print(f"Fermi wavevector: {k_fermi:.4f} nm^-1")
print(f"Fermi energy: {1e3 * e_fermi:.1f} meV")
print(f"right-angle momentum transfer q: {q_right:.4f} nm^-1")
print(f"best length 2/q: {lam_best:.4f} nm")
print(f"best length, direct search: {lam_found:.4f} nm")
print(f"peak spectrum: {spectrum(q_right, lam_best):.4f} nm^4")
print(f"ground subband energy: {1e3 * e_one:.1f} meV")
print(f"size of dE1/dL: {1e3 * abs(slope):.1f} meV/nm")
print("Lam (nm) | S(q) (nm^4) | S/peak | mobility at 0 K (cm2/Vs)")
for lam in (0.5, 1.0, lam_best, 3.0, 5.0):
    s_value = spectrum(q_right, lam)
    print(f"{lam:.3f} | {s_value:.5f} | "
          f"{s_value / spectrum(q_right, lam_best):.4f} | "
          f"{mobility_cold(lam):.0f}")
print(f"momentum relaxation peaks at x: {x_best:.4f}")
print(f"momentum relaxation peaks at k*Lam: {np.sqrt(2 * x_best):.4f}")
print(f"momentum relaxation peaks at Lam: {lam_relax:.3f} nm")
print(f"lowest mobility at 0 K: {mobility_cold(lam_relax):.0f} cm2/Vs")
print(f"w at x = 1: {w_func(1.0):.4f}")
growth = total_closed(k_fermi, 5.0) / total_closed(k_fermi, lam_best)
print(f"unscreened total rate, 5 nm over best length: {growth:.3f}")
print("Some other assumptions and limits:")
print(f"best Lam, exponential autocorrelation: {lam_expo:.3f} nm")
print(f"best Lam, exp(-r^2/(2 Lam^2)) convention: {lam_half:.3f} nm")
print(f"screening wavevector: {q_screen:.3f} nm^-1")
print(f"screened relaxation peaks at Lam: {lam_screen:.3f} nm")
print(f"screened total rate peaks at Lam: {lam_screen_total:.3f} nm")
print(f"screened/unscreened relaxation at 2/q: {screen_factor:.3f}")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy: {1e3 * const.k * temperature / const.e:.1f} meV")
print(f"lowest mobility at 300 K is at Lam: {lam_warm:.3f} nm")
print(f"that mobility: {mobility_warm(lam_warm, temperature):.0f} cm2/Vs")
print(f"barrier height: {barrier:.1f} eV")
print(f"rate factor from barrier penetration: {rate_factor_soft:.3f}")
print(f"first-order shift for one rms: {1e3 * abs(slope) * rms:.1f} meV")
print(f"full shift, thicker by one rms: {1e3 * shift_thick:.1f} meV")
print(f"full shift, thinner by one rms: {1e3 * shift_thin:.1f} meV")
broad = relax_closed(k_fermi, lam_best)
print(f"hbar/tau, momentum relaxation, at 2/q: {1e3 * broad:.1f} meV")
print(f"hbar/tau over Fermi energy: {broad / e_fermi:.3f}")
print(f"gap to next subband: {1e3 * 3 * e_one:.0f} meV")
print("done: every assertion held")
```

Output:

```
sheet density: 1.0e+13 cm^-2
effective mass: 0.20 m0
channel thickness: 3.0 nm
rms roughness: 0.30 nm
relative permittivity: 9.0
Fermi wavevector: 0.7927 nm^-1
Fermi energy: 119.7 meV
right-angle momentum transfer q: 1.1210 nm^-1
best length 2/q: 1.7841 nm
best length, direct search: 1.7841 nm
peak spectrum: 0.3311 nm^4
ground subband energy: 208.9 meV
size of dE1/dL: 139.3 meV/nm
Lam (nm) | S(q) (nm^4) | S/peak | mobility at 0 K (cm2/Vs)
0.500 | 0.06535 | 0.1974 | 1808
1.000 | 0.20652 | 0.6237 | 636
1.784 | 0.33109 | 1.0000 | 490
3.000 | 0.15056 | 0.4547 | 873
5.000 | 0.00274 | 0.0083 | 1683
momentum relaxation peaks at x: 0.7900
momentum relaxation peaks at k*Lam: 1.2570
momentum relaxation peaks at Lam: 1.586 nm
lowest mobility at 0 K: 479 cm2/Vs
w at x = 1: 0.5536
unscreened total rate, 5 nm over best length: 2.442
Some other assumptions and limits:
best Lam, exponential autocorrelation: 1.262 nm
best Lam, exp(-r^2/(2 Lam^2)) convention: 1.262 nm
screening wavevector: 0.840 nm^-1
screened relaxation peaks at Lam: 1.490 nm
screened total rate peaks at Lam: 1.867 nm
screened/unscreened relaxation at 2/q: 0.331
temperature: 300 K
thermal energy: 25.9 meV
lowest mobility at 300 K is at Lam: 1.431 nm
that mobility: 572 cm2/Vs
barrier height: 2.5 eV
rate factor from barrier penetration: 0.357
first-order shift for one rms: 41.8 meV
full shift, thicker by one rms: -36.3 meV
full shift, thinner by one rms: 49.0 meV
hbar/tau, momentum relaxation, at 2/q: 11.8 meV
hbar/tau over Fermi energy: 0.099
gap to next subband: 627 meV
done: every assertion held
```
